# Why Bipolar SiC Switches Pay Off Only at High Blocking Voltage: verification in Python

```python
"""
Result under test: a bipolar switch has a lower on-state drop than a unipolar
one only above a crossover blocking voltage, set by gap and critical field,
and only if the carrier lifetime is long enough.

Unipolar drop:  J*r*VB^2,  r = 27/(8*eps*mu_n*Fc^3)
Bipolar drop:   Vj + Vm, junction part plus drop in the injected plasma
J current density, VB blocking voltage, Fc critical field, eps permittivity,
mu_n and mu_p mobilities, tau lifetime, W layer width, L diffusion length.
Units: eV, angstrom, second, elementary charge = 1 (voltage = eV per charge).
Model: constant Fc and mobilities, undoped bipolar layer, ideal emitters,
quasi-neutral plasma. Neglecting space charge overstates the plasma drop in
layers many diffusion lengths thick.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, simpson
from scipy.optimize import brentq, minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
HBAR2_OVER_M = HARTREE * BOHR**2
EPS_R = 10.0
EPS = EPS_R / (4 * np.pi * HARTREE * BOHR)
# effective density of states of either band, density-of-states mass = 1
N_BAND = 2 * (KT / (2 * np.pi * HBAR2_OVER_M))**1.5
TO_A_CM2 = const.e * 1e16


@dataclass(frozen=True)
class Layer:
    gap: float = 3.2
    field: float = 0.02
    tau: float = 1e-6
    current: float = 6e4
    mu_n: float = 8e18
    mu_p: float = 1e18


def r_coefficient(m):
    return 27 / (8 * EPS * m.mu_n * m.field**3)


def unipolar_drop(m, vb):
    return m.current * r_coefficient(m) * vb**2


def diffusion_length(m):
    return np.sqrt(2 * KT * m.mu_n * m.mu_p * m.tau / (m.mu_n + m.mu_p))


def plasma_density(m, width, x):
    length = diffusion_length(m)
    return (m.current * length / (2 * KT * np.sinh(width / length))
            * (np.cosh((width - x) / length) / m.mu_p
               + np.cosh(x / length) / m.mu_n))


def bipolar_parts(m, vb):
    """Junction voltage, plasma drop, and the two edge densities."""
    width = vb / m.field
    w = width / diffusion_length(m)
    a, b = 1 / m.mu_p, 1 / m.mu_n
    total_mu = m.mu_n + m.mu_p
    left = plasma_density(m, width, 0.0)
    right = plasma_density(m, width, width)
    junction = m.gap - KT * (2 * np.log(N_BAND) - np.log(left) - np.log(right))
    c = np.sqrt(a * a + b * b + 2 * a * b * np.cosh(w))
    s0 = np.arcsinh(a * np.sinh(w) / c)
    angle = 2 * np.arctan(np.tanh(s0 / 2)) + 2 * np.arctan(np.tanh((w - s0) / 2))
    ohmic = 2 * KT * np.sinh(w) * angle / (total_mu * c)
    diffusion = KT * (m.mu_n - m.mu_p) / total_mu * np.log(left / right)
    return junction, ohmic + diffusion, left, right


def bipolar_drop(m, vb):
    junction, plasma, _, _ = bipolar_parts(m, vb)
    return junction + plasma


def crossings(m):
    """All blocking voltages from 20 to 40000 eV at which the drops agree."""
    def gain(v):
        return unipolar_drop(m, v) - bipolar_drop(m, v)
    grid = np.geomspace(20, 4e4, 500)
    g = np.array([gain(v) for v in grid])
    return [brentq(gain, grid[i], grid[i + 1])
            for i in range(len(grid) - 1) if g[i] * g[i + 1] < 0]


wide = Layer()
narrow = Layer(gap=1.1, field=0.002)

# Unipolar optimum: minimize resistance with width found from the field integral
def numerical_resistance(doping, m, vb):
    def missing(width):
        return quad(lambda x: m.field - doping * x / EPS, 0, width)[0] - vb
    width = brentq(missing, 0, EPS * m.field / doping)
    return width / (m.mu_n * doping)


vb_test = 1e4
n_max = EPS * wide.field**2 / (2 * vb_test)
best = minimize_scalar(lambda f: numerical_resistance(f * n_max, wide, vb_test),
                       bounds=(0.1, 0.999), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.fun / (r_coefficient(wide) * vb_test**2) - 1) < 1e-6
assert abs(best.x * n_max / (4 * EPS * wide.field**2 / (9 * vb_test)) - 1) < 1e-3

# Plasma and total voltage from the separate electron and hole current equations
def transport_solution(m, vb):
    width = vb / m.field
    mean = m.current * m.tau / width
    scale = width * m.current / (2 * KT * mean)

    def rhs(s, y):
        return np.vstack((scale * (y[1] / m.mu_n - (1 - y[1]) / m.mu_p), y[0]))

    s = np.linspace(0, 1, 201)
    sol = solve_bvp(rhs, lambda ya, yb: np.array([ya[1], yb[1] - 1]),
                    s, np.vstack((np.ones_like(s), s)), tol=1e-8,
                    max_nodes=20000)
    assert sol.success
    fine = np.linspace(0, 1, 20001)
    n, electron_share = sol.sol(fine)
    split_left = m.gap + 2 * KT * np.log(n[0] * mean / N_BAND)
    slope = m.current * width / (m.mu_n * mean) * electron_share / n
    return fine * width, n * mean, split_left + simpson(slope, x=fine)


voltage_error = 0.0
for case in (wide, replace(wide, tau=1e-7), replace(wide, mu_n=1e18, mu_p=4e18)):
    x, n, total = transport_solution(case, vb_test)
    formula = plasma_density(case, vb_test / case.field, x)
    assert np.max(np.abs(n / formula - 1)) < 1e-4
    assert abs(simpson(n, x=x) / (case.current * case.tau) - 1) < 1e-5
    voltage_error = max(voltage_error, abs(total - bipolar_drop(case, vb_test)))
assert voltage_error < 1e-4

# Junction voltage from Fermi-Dirac filling of parabolic bands
def fermi_level(density):
    def filling(level):
        integral = quad(lambda u: 2 * u * u / (1 + np.exp(u * u - level / KT)),
                        0, 8)[0]
        return (2 * KT / HBAR2_OVER_M)**1.5 / (2 * np.pi**2) * integral
    return brentq(lambda z: np.log(filling(z) / density), -0.8, 0.3)


x_wide = crossings(wide)
x_narrow = crossings(narrow)
assert len(x_wide) == 1 and len(x_narrow) >= 1
fermi_error = 0.0
for case, v in ((wide, x_wide[0]), (narrow, x_narrow[0])):
    junction, _, left, right = bipolar_parts(case, v)
    direct = case.gap + fermi_level(left) + fermi_level(right)
    fermi_error = max(fermi_error, abs(direct - junction))
assert fermi_error < 2e-3  # nondegenerate statistics neglect band filling

# Lower bound on plasma drop, its thin-layer limit and its exponential growth,
# which holds only while the plasma stays quasi-neutral
for mu_p in (1e18, 8e18, 2e19):
    case = replace(wide, mu_p=mu_p)
    for w in (0.05, 0.5, 2.0, 6.0, 15.0):
        width = w * diffusion_length(case)
        bound = width**2 / ((case.mu_n + mu_p) * case.tau)
        ratio = bipolar_parts(case, width * case.field)[1] / bound
        assert ratio > 1 - 1e-9
        if mu_p == case.mu_n and w == 0.05:
            assert ratio < 1.001
equal = replace(wide, mu_p=wide.mu_n)
growth = [bipolar_parts(equal, w * diffusion_length(equal) * equal.field)[1]
          for w in (20.0, 22.0)]
assert abs(np.log(growth[1] / growth[0]) - 1) < 1e-3

# Crossover estimates against roots of the complete drops
def uniform_crossover(m):
    v = np.sqrt(m.gap / (m.current * r_coefficient(m)))
    plasma = 1 / (m.field**2 * (m.mu_n + m.mu_p) * m.tau)
    for _ in range(60):
        density = m.current * m.tau * m.field / v
        junction = m.gap - 2 * KT * np.log(N_BAND / density)
        v = np.sqrt(junction / (m.current * r_coefficient(m) - plasma))
    return v


def gap_estimate(m):
    return np.sqrt(m.gap / (m.current * r_coefficient(m)))


for case, v in ((wide, x_wide[0]), (narrow, x_narrow[0])):
    assert abs(uniform_crossover(case) / v - 1) < 0.03
    assert abs(gap_estimate(case) / v - 1) < 0.15

# Separate effects of critical field and gap
x_field = crossings(replace(wide, field=narrow.field))[0]
x_gap = crossings(replace(wide, gap=narrow.gap))[0]
assert abs(x_field / x_wide[0] / (narrow.field / wide.field)**1.5 - 1) < 0.05
assert x_field < x_gap < x_wide[0]

# Lifetime window and necessary current density in the quasi-neutral model;
# space charge would move the upper edge of the window to higher voltage
j_min = (8 * EPS * wide.field * wide.mu_n
         / (27 * (wide.mu_n + wide.mu_p) * wide.tau))
assert crossings(replace(wide, current=0.9 * j_min)) == []
window = crossings(replace(wide, tau=1e-7))
assert len(window) == 2
assert crossings(replace(wide, tau=1e-8)) == []

# Crossover when both devices dissipate the same heat per area
HEAT = 1e5


def bipolar_current(m, vb):
    return brentq(lambda j: j * bipolar_drop(replace(m, current=j), vb) - HEAT,
                  1e3, 1e6)


def heat_crossover(m, low, high):
    return brentq(lambda v: np.sqrt(HEAT / r_coefficient(m)) / v
                  - bipolar_current(m, v), low, high)


h_wide = heat_crossover(wide, 2e3, 3e4)
h_narrow = heat_crossover(narrow, 20, 2e3)
for case, v in ((wide, h_wide), (narrow, h_narrow)):
    assert abs(case.gap / np.sqrt(HEAT * r_coefficient(case)) / v - 1) < 0.25

# Printed numbers
print(f"temperature {TEMPERATURE:.0f} K, kT = {KT:.5f} eV")
print(f"relative permittivity {EPS_R:.0f}, band density {N_BAND:.3e} A^-3")
print(f"mobilities n, p: {wide.mu_n:.1e}, {wide.mu_p:.1e} A^2/(eV s)")
print(f"lifetime {wide.tau:.1e} s, diffusion length {diffusion_length(wide):.4e} A")
print(f"current density {wide.current:.1e} e/(A^2 s)"
      f" = {wide.current * TO_A_CM2:.1f} A/cm^2")
for name, m in (("wide", wide), ("narrow", narrow)):
    print(f"{name}: gap {m.gap:.1f} eV, critical field {m.field:.3f} eV/A,"
          f" r = {r_coefficient(m):.4e} A^2 s/eV")
print("wide layer: blocking, unipolar, junction, plasma, bipolar total (all eV)")
for v in (1000, 3000, 6000, 10000, 20000):
    vj, vm, _, _ = bipolar_parts(wide, v)
    print(f"  {v:6d} {unipolar_drop(wide, v):9.4f} {vj:8.4f} {vm:8.4f} {vj + vm:8.4f}")
for name, m, v in (("wide", wide, x_wide[0]), ("narrow", narrow, x_narrow[0])):
    vj, vm, left, right = bipolar_parts(m, v)
    doping = 4 * EPS * m.field**2 / (9 * v)
    mean = m.current * m.tau * m.field / v
    print(f"{name} crossover: {v:.1f} eV per charge = {v / 1000:.3f} kV")
    print(f"  junction {vj:.4f} eV, plasma {vm:.4f} eV, total {vj + vm:.4f} eV")
    print(f"  widths unipolar, bipolar: {1.5 * v / m.field:.4e}, {v / m.field:.4e} A")
    print(f"  unipolar doping {doping:.3e} A^-3, mean plasma {mean:.3e} A^-3")
    print(f"  plasma/doping ratio {mean / doping:.1f}")
    print(f"  edge plasma densities {left:.3e}, {right:.3e} A^-3")
    print(f"  estimates: uniform plasma {uniform_crossover(m):.1f} eV,"
          f" gap only {gap_estimate(m):.1f} eV")
print(f"crossover ratio wide/narrow: {x_wide[0] / x_narrow[0]:.2f}")
print(f"wide layer with narrow critical field only: crossover {x_field:.1f} eV")
print(f"wide layer with narrow gap only: crossover {x_gap:.1f} eV")
print(f"necessary current density, wide: {j_min:.2f} e/(A^2 s)")
print(f"lifetime 1e-7 s, wide, if quasi-neutral: bipolar wins from {window[0]:.1f} to {window[1]:.1f} eV")
print("lifetime 1e-8 s, wide: number of crossings 20 to 40000 eV:",
      len(crossings(replace(wide, tau=1e-8))))
print(f"fixed heat {HEAT:.1e} eV/(A^2 s) = {HEAT * TO_A_CM2:.1f} W/cm^2")
for name, m, v in (("wide", wide, h_wide), ("narrow", narrow, h_narrow)):
    print(f"  {name}: crossover {v:.1f} eV, current {bipolar_current(m, v):.4e}"
          f" e/(A^2 s), gap estimate {m.gap / np.sqrt(HEAT * r_coefficient(m)):.1f} eV")
print(f"largest voltage error, transport test: {voltage_error:.1e} eV")
print(f"largest junction error, Fermi-Dirac test: {fermi_error:.1e} eV")
print("done: every assertion held")
```

Output:

```
temperature 300 K, kT = 0.02585 eV
relative permittivity 10, band density 2.509e-05 A^-3
mobilities n, p: 8.0e+18, 1.0e+18 A^2/(eV s)
lifetime 1.0e-06 s, diffusion length 2.1438e+05 A
current density 6.0e+04 e/(A^2 s) = 96.1 A/cm^2
wide: gap 3.2 eV, critical field 0.020 eV/A, r = 9.5424e-13 A^2 s/eV
narrow: gap 1.1 eV, critical field 0.002 eV/A, r = 9.5424e-10 A^2 s/eV
wide layer: blocking, unipolar, junction, plasma, bipolar total (all eV)
    1000    0.0573   3.0430   0.0007   3.0437
    3000    0.5153   2.9879   0.0061   2.9939
    6000    2.0611   2.9556   0.0221   2.9777
   10000    5.7254   2.9334   0.0559   2.9892
   20000   22.9016   2.9114   0.2449   3.1563
wide crossover: 7212.3 eV per charge = 7.212 kV
  junction 2.9474 eV, plasma 0.0308 eV, total 2.9782 eV
  widths unipolar, bipolar: 5.4093e+05, 3.6062e+05 A
  unipolar doping 1.362e-09 A^-3, mean plasma 1.664e-07 A^-3
  plasma/doping ratio 122.1
  edge plasma densities 2.786e-07, 1.292e-07 A^-3
  estimates: uniform plasma 7184.4 eV, gap only 7476.0 eV
narrow crossover: 127.6 eV per charge = 0.128 kV
  junction 0.9306 eV, plasma 0.0011 eV, total 0.9317 eV
  widths unipolar, bipolar: 9.5676e+04, 6.3784e+04 A
  unipolar doping 7.702e-10 A^-3, mean plasma 9.407e-07 A^-3
  plasma/doping ratio 1221.4
  edge plasma densities 9.637e-07, 9.315e-07 A^-3
  estimates: uniform plasma 127.5 eV, gap only 138.6 eV
crossover ratio wide/narrow: 56.54
wide layer with narrow critical field only: crossover 229.1 eV
wide layer with narrow gap only: crossover 3931.7 eV
necessary current density, wide: 291.10 e/(A^2 s)
lifetime 1e-7 s, wide, if quasi-neutral: bipolar wins from 7527.1 to 17075.2 eV
lifetime 1e-8 s, wide: number of crossings 20 to 40000 eV: 0
fixed heat 1.0e+05 eV/(A^2 s) = 160.2 W/cm^2
  wide: crossover 9572.7 eV, current 3.3817e+04 e/(A^2 s), gap estimate 10359.1 eV
  narrow: crossover 99.5 eV, current 1.0289e+05 e/(A^2 s), gap estimate 112.6 eV
largest voltage error, transport test: 1.9e-11 eV
largest junction error, Fermi-Dirac test: 6.9e-04 eV
done: every assertion held
```
